# Maximum overlap as a saddle search: index counting and aufbau collapse: test program

```python
"""Maximum overlap method (MOM) as a saddle search, tested on helium.

Result under test: near a stationary determinant a MOM step maps a small
orbital rotation z to M z, M = 1 - D^-1 H / 2.
D: diagonal matrix of gaps (empty minus occupied orbital energy)
H: second derivative of the energy with respect to real orbital rotations
If the spectral radius of M is below 1, H and D have equally many negative
eigenvalues. Aufbau filling leaves a state with an inverted gap at once;
a level shift b above -min(D) prevents this jump, but the plain iteration
(no extrapolation), with D+b in place of D, is still linearly unstable
if H has a negative eigenvalue.
Model: unrestricted Hartree-Fock, Gaussian basis, hartree atomic units.
A state is a list of occupied-orbital matrices, one for each occupied spin.
"""
import numpy as np
from scipy import constants
from scipy.linalg import null_space
from pyscf import gto, scf

rng = np.random.default_rng(7)
s_exponents = 0.004 * 2.5 ** np.arange(14)
p_exponents = 0.006 * 2.5 ** np.arange(8)
d_exponents = 0.010 * 2.5 ** np.arange(4)
shells = [[l, [float(x), 1.0]]
          for l, exponents in enumerate([s_exponents, p_exponents, d_exponents])
          for x in exponents]
mol = gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)

# Symmetric orthonormalization keeps the s functions in the leading block.
overlap_values, overlap_vectors = np.linalg.eigh(mol.intor("int1e_ovlp"))
X = (overlap_vectors / np.sqrt(overlap_values)) @ overlap_vectors.T
kinetic = X.T @ mol.intor("int1e_kin") @ X
h_full = kinetic + X.T @ mol.intor("int1e_nuc") @ X
g_full = mol.intor("int2e")
for _ in range(4):
    g_full = np.tensordot(g_full, X, axes=([0], [0]))
n_full, ns = len(h_full), len(s_exponents)
h_s = h_full[:ns, :ns].copy()
g_s = g_full[:ns, :ns, :ns, :ns].copy()


def fock(state, h, g):
    coulomb, exchange = np.zeros_like(h), []
    for C in state:
        half = np.tensordot(g, C, axes=([3], [0]))
        coulomb = coulomb + np.einsum("prsi,si->pr", half, C)
        exchange.append(np.einsum("prsi,ri->ps", half, C))
    return [h + coulomb - K for K in exchange]


def energy(state, h, g):
    return 0.5 * sum(np.trace(C.T @ (h + F) @ C)
                     for C, F in zip(state, fock(state, h, g)))


def scf_step(state, h, g, rule, shift=0.0):
    new_state = []
    for C, F in zip(state, fock(state, h, g)):
        F = F + shift * (np.eye(len(h)) - C @ C.T)
        vectors = np.linalg.eigh(0.5 * (F + F.T))[1]
        count = C.shape[1]
        if rule == "mom":
            score = np.sum((C.T @ vectors) ** 2, axis=0)
            chosen = np.sort(np.argsort(-score)[:count])
        else:
            chosen = np.arange(count)
        new_state.append(vectors[:, chosen])
    return new_state


def curvature(state, h, g):
    """Return gaps D, Hessian H and canonical empty orbitals."""
    empty, gaps = [], []
    for C, F in zip(state, fock(state, h, g)):
        Q = null_space(C.T)
        values, vectors = np.linalg.eigh(Q.T @ F @ Q)
        empty.append(Q @ vectors)
        occupied_values = np.diag(C.T @ F @ C)
        gaps.append((values[None, :] - occupied_values[:, None]).ravel())
    rows = [[None] * len(state) for _ in state]
    for t, (Ct, Vt) in enumerate(zip(state, empty)):
        one_index = np.tensordot(g, Ct, axes=([3], [0]))
        pair = np.einsum("pqrj,rb->pqjb", one_index, Vt, optimize=True)
        for s, (Cs, Vs) in enumerate(zip(state, empty)):
            direct = np.einsum("pi,qa,pqjb->iajb", Cs, Vs, pair, optimize=True)
            block = 4 * direct
            if s == t:
                crossed = np.einsum("pa,qb,ri,pqrj->iajb", Vs, Vs, Cs,
                                    one_index, optimize=True)
                block = block - 2 * crossed - 2 * direct.transpose(0, 3, 2, 1)
            rows[s][t] = block.reshape(len(gaps[s]), len(gaps[t]))
    D = np.concatenate(gaps)
    H = np.block(rows) + 2 * np.diag(D)
    return D, 0.5 * (H + H.T), empty


def displace(state, empty, z):
    moved, start = [], 0
    for C, V in zip(state, empty):
        size = C.shape[1] * V.shape[1]
        Z = z[start:start + size].reshape(C.shape[1], V.shape[1])
        moved.append(np.linalg.qr(C + V @ Z.T)[0])
        start += size
    return moved


def rotation_from(state, empty, new_state):
    return np.concatenate([
        ((V.T @ N) @ np.linalg.inv(C.T @ N)).T.ravel()
        for C, V, N in zip(state, empty, new_state)])


def hartree_potential(c, g):
    return np.einsum("pqrs,r,s->pq", g, c, c, optimize=True)


def opposite_spin_state(level):
    """1s plus the s orbital number level, from self-interaction-free fields."""
    a = np.linalg.eigh(h_s)[1][:, 0]
    for _ in range(200):
        b = np.linalg.eigh(h_s + hartree_potential(a, g_s))[1][:, level]
        a = np.linalg.eigh(h_s + hartree_potential(b, g_s))[1][:, 0]
    return [a[:, None], b[:, None]]


def measured_factor(state, empty, z, rule, shift):
    current, sizes = displace(state, empty, z), []
    for _ in range(6):
        current = scf_step(current, h_s, g_s, rule, shift)
        sizes.append(np.linalg.norm(rotation_from(state, empty, current)))
    return (sizes[5] / sizes[1]) ** 0.25


# Stationary states and two filling rules from one start: bare He+ 1s, screened 2s.
mixed = opposite_spin_state(1)
higher = opposite_spin_state(2)
start_a = np.linalg.eigh(h_s)[1][:, 0]
start_b = np.linalg.eigh(h_s + hartree_potential(start_a, g_s))[1][:, 1]
start = [start_a[:, None], start_b[:, None]]
histories, finals = {}, {}
for rule in ("mom", "aufbau"):
    current, histories[rule] = start, [energy(start, h_s, g_s)]
    for _ in range(100):
        current = scf_step(current, h_s, g_s, rule)
        histories[rule].append(energy(current, h_s, g_s))
    finals[rule] = current
triplet = [np.linalg.eigh(h_s)[1][:, :2]]
for _ in range(200):
    triplet = scf_step(triplet, h_s, g_s, "aufbau")
ground = finals["aufbau"]
E_mixed, E_ground = energy(mixed, h_s, g_s), energy(ground, h_s, g_s)
E_triplet = energy(triplet, h_s, g_s)
reference = scf.RHF(mol)
reference.conv_tol = 1e-11
E_reference = reference.kernel()
assert abs(E_ground - E_reference) < 1e-7
assert abs(histories["mom"][-1] - E_mixed) < 1e-9
T_mixed = sum(np.trace(C.T @ kinetic[:ns, :ns] @ C) for C in mixed)
virial = -(E_mixed - T_mixed) / T_mixed
assert abs(virial - 2) < 1e-3

# Hessian of 1s2s in the s space, checked by energies alone.
D, H, empty = curvature(mixed, h_s, g_s)
size, delta = len(D), 1e-3
H_numeric = np.zeros((size, size))
unit = np.eye(size) * delta
for i in range(size):
    for j in range(i + 1):
        total = 0.0
        for si in (1, -1):
            for sj in (1, -1):
                z = si * unit[i] + sj * unit[j]
                total += si * sj * energy(displace(mixed, empty, z), h_s, g_s)
        H_numeric[i, j] = H_numeric[j, i] = total / (4 * delta ** 2)
H_values = np.linalg.eigvalsh(H)
numeric_values = np.linalg.eigvalsh(H_numeric)
assert np.sum(numeric_values < 0) == np.sum(H_values < 0) == 1
assert np.allclose(numeric_values[:3], H_values[:3], atol=1e-4)

# Same-spin block: self-interaction-free gaps and positive J-K correction.
nb = ns - 1
H_bb, D_b = H[nb:, nb:], D[nb:]
free_levels = np.linalg.eigvalsh(h_s + hartree_potential(mixed[0][:, 0], g_s))
free_gaps = np.delete(free_levels, 1) - free_levels[1]
assert np.allclose(np.linalg.eigvalsh(H_bb), 2 * free_gaps, atol=1e-7)
W = np.diag(D_b) - 0.5 * H_bb
assert np.linalg.eigvalsh(W)[0] > -1e-9

# Inertia, spectral radius and the true one-step map in the s, p, d space.
states = {"1s1s opposite spin": ground, "1s2s opposite spin": mixed,
          "1s2s triplet": triplet, "1s3s opposite spin": higher}
table = {}
for name, state in states.items():
    padded = [np.vstack([C, np.zeros((n_full - ns, C.shape[1]))]) for C in state]
    D_all, H_all, empty_all = curvature(padded, h_full, g_full)
    M_all = np.eye(len(D_all)) - 0.5 * H_all / D_all[:, None]
    z = rng.normal(size=len(D_all))
    z *= 1e-5 / np.linalg.norm(z)
    images = [rotation_from(padded, empty_all, scf_step(
        displace(padded, empty_all, sign * z), h_full, g_full, "mom"))
        for sign in (1, -1)]
    observed, predicted = 0.5 * (images[0] - images[1]), M_all @ z
    assert np.linalg.norm(observed - predicted) < 1e-3 * np.linalg.norm(predicted)
    inversions = int(np.sum(D_all < 0))
    values = np.linalg.eigvalsh(H_all)
    index = int(np.sum(values < 0))
    radius = np.max(np.abs(np.linalg.eigvals(M_all)))
    assert index >= inversions
    assert radius >= 1 or index == inversions
    s_index = int(np.sum(np.linalg.eigvalsh(curvature(state, h_s, g_s)[1]) < 0))
    table[name] = (energy(state, h_s, g_s), inversions, index, s_index, radius,
                   values[0], values[values > 0][0], D_all.min())
assert table["1s2s opposite spin"][1:3] == (1, 1)
assert table["1s2s opposite spin"][4] < 1
assert table["1s2s triplet"][1:3] == (0, 0)
assert table["1s1s opposite spin"][1:3] == (0, 0)

# Measured MOM contraction along its slowest s direction.
M_values, M_vectors = np.linalg.eig(np.eye(size) - 0.5 * H / D[:, None])
slowest = np.argmax(np.abs(M_values))
assert abs(M_values[slowest].imag) < 1e-9
direction = M_vectors[:, slowest].real
mom_factor = measured_factor(mixed, empty, 1e-6 * direction, "mom", 0.0)
assert abs(mom_factor / abs(M_values[slowest]) - 1) < 1e-3

# Shift threshold for aufbau at the exact stationary point.
threshold = -D.min()
kept = []
for offset in (-0.05, 0.05):
    after = scf_step(mixed, h_s, g_s, "aufbau", threshold + offset)
    kept.append(abs((mixed[1].T @ after[1]).item()))
assert kept[0] < 1e-6 and abs(kept[1] - 1) < 1e-6

# Above threshold a small error grows and the state still collapses.
shift = 1.0
assert np.min(D + shift) > 0
B_values, B_vectors = np.linalg.eig(np.eye(size) - 0.5 * H / (D + shift)[:, None])
fastest = np.argmax(B_values.real)
growth = B_values[fastest].real
assert growth > 1
seed = 1e-6 * B_vectors[:, fastest].real
growth_measured = measured_factor(mixed, empty, seed, "aufbau", shift)
assert abs(growth_measured / growth - 1) < 1e-3
current, shifted_energies = displace(mixed, empty, seed), []
for _ in range(400):
    current = scf_step(current, h_s, g_s, "aufbau", shift)
    shifted_energies.append(energy(current, h_s, g_s))
assert abs(shifted_energies[-1] - E_ground) < 1e-8
halfway = 0.5 * (E_mixed + E_ground)
crossing = 1 + int(np.argmax(np.array(shifted_energies) < halfway))

hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
spin_square = 1 - (mixed[0].T @ mixed[1]).item() ** 2
print(f"Basis: {len(s_exponents)} s, {len(p_exponents)} p, {len(d_exponents)} d shells; {n_full} functions")
print(f"Smallest exponents s, p, d: {s_exponents[0]:.3f}, {p_exponents[0]:.3f}, {d_exponents[0]:.3f} bohr^-2; ratio 2.5")
print(f"Ground energy, this program: {E_ground:.6f} hartree")
print(f"Ground energy, separate solver: {E_reference:.6f} hartree")
print(f"1s2s opposite-spin energy: {E_mixed:.6f} hartree")
print(f"1s2s triplet energy: {E_triplet:.6f} hartree")
print(f"Opposite-spin excitation: {E_mixed - E_ground:.6f} hartree = {(E_mixed - E_ground) * hartree_ev:.3f} eV")
print(f"Opposite-spin <S^2>: {spin_square:.5f} (hbar^2)")
print(f"1s2s virial ratio -V/T: {virial:.6f}")
print("Iteration: MOM energy, aufbau energy (hartree), same start")
for k in (0, 1, 2, 3, 5, 10, 20):
    print(f"  {k:2d}: {histories['mom'][k]:.6f}, {histories['aufbau'][k]:.6f}")
F_b = fock(mixed, h_s, g_s)[1]
epsilon_2s = (mixed[1].T @ F_b @ mixed[1]).item()
print(f"Second-spin occupied 2s energy: {epsilon_2s:.6f} hartree")
print(f"Second-spin empty 1s energy: {epsilon_2s + D_b[0]:.6f} hartree")
print(f"Inverted Fock gap: {D_b[0]:.6f} hartree")
print(f"J-K for that pair: {W[0, 0]:.6f} hartree")
print(f"Self-interaction-free gap: {free_gaps[0]:.6f} hartree")
print(f"Lowest same-spin Hessian eigenvalue: {np.linalg.eigvalsh(H_bb)[0]:.6f} hartree")
print(f"Lowest two full s Hessian eigenvalues: {H_values[0]:.6f}, {H_values[1]:.6f} hartree")
print(f"Same two from energy differences: {numeric_values[0]:.6f}, {numeric_values[1]:.6f} hartree")
print("State: energy (hartree); inversions; index; s-only index; radius of M")
for name, row in table.items():
    print(f"  {name}: {row[0]:.6f}; {row[1]}; {row[2]}; {row[3]}; {row[4]:.4f}")
print("State: lowest H, smallest positive H, lowest gap D (hartree)")
for name, row in table.items():
    print(f"  {name}: {row[5]:.6f}, {row[6]:.6f}, {row[7]:.6f}")
print(f"MOM slowest s eigenvalue: {M_values[slowest].real:.5f}; measured size: {mom_factor:.5f}")
print(f"Aufbau shift threshold: {threshold:.6f} hartree")
print(f"2s overlap after step, shift 0.05 hartree below: {kept[0]:.6f}; above: {kept[1]:.6f}")
print(f"Test shift: {shift:.3f} hartree; initial rotation norm: {np.linalg.norm(seed):.1e}")
print(f"Error growth per step, predicted: {growth:.5f}; measured: {growth_measured:.5f}")
print(f"Step at which energy passes halfway to ground: {crossing}")
print(f"Final shifted-aufbau energy: {shifted_energies[-1]:.6f} hartree")
print("verified")
```

Output:

```
Basis: 14 s, 8 p, 4 d shells; 58 functions
Smallest exponents s, p, d: 0.004, 0.006, 0.010 bohr^-2; ratio 2.5
Ground energy, this program: -2.861614 hartree
Ground energy, separate solver: -2.861614 hartree
1s2s opposite-spin energy: -2.153114 hartree
1s2s triplet energy: -2.174196 hartree
Opposite-spin excitation: 0.708499 hartree = 19.279 eV
Opposite-spin <S^2>: 0.98783 (hbar^2)
1s2s virial ratio -V/T: 2.000072
Iteration: MOM energy, aufbau energy (hartree), same start
   0: -2.153008, -2.153008
   1: -2.153108, -2.823307
   2: -2.153114, -2.855694
   3: -2.153114, -2.860143
   5: -2.153114, -2.861516
  10: -2.153114, -2.861613
  20: -2.153114, -2.861614
Second-spin occupied 2s energy: -0.153271 hartree
Second-spin empty 1s energy: -0.589150 hartree
Inverted Fock gap: -0.435879 hartree
J-K for that pair: 0.235150 hartree
Self-interaction-free gap: -0.671055 hartree
Lowest same-spin Hessian eigenvalue: -1.342110 hartree
Lowest two full s Hessian eigenvalues: -1.352608, 0.179653 hartree
Same two from energy differences: -1.352602, 0.179652 hartree
State: energy (hartree); inversions; index; s-only index; radius of M
  1s1s opposite spin: -2.861614; 0; 0; 0; 0.5075
  1s2s opposite spin: -2.153114; 1; 1; 1; 0.8485
  1s2s triplet: -2.174196; 0; 0; 0; 0.7983
  1s3s opposite spin: -2.063229; 2; 5; 2; 58.9344
State: lowest H, smallest positive H, lowest gap D (hartree)
  1s1s opposite spin: 1.342040, 1.342040, 0.923169
  1s2s opposite spin: -1.352608, 0.053095, -0.435879
  1s2s triplet: 0.083477, 0.083477, 0.180898
  1s3s opposite spin: -1.519240, 0.014641, -0.649863
MOM slowest s eigenvalue: 0.53347; measured size: 0.53347
Aufbau shift threshold: 0.435879 hartree
2s overlap after step, shift 0.05 hartree below: 0.000000; above: 1.000000
Test shift: 1.000 hartree; initial rotation norm: 1.0e-06
Error growth per step, predicted: 2.19345; measured: 2.19345
Step at which energy passes halfway to ground: 19
Final shifted-aufbau energy: -2.861614 hartree
verified
```
